Why an Ehrlich-Schwoebel Barrier Equalizes Terrace Widths in Step-Flow Growth

Take a crystal surface made of atomic steps, with terraces alternately 29.8 nm and 16.0 nm wide, and grow on it. In the model worked out below, an extra barrier of 0.3 eV for hopping down over a step edge brings these widths to 25.4 and 20.5 nm after four layers, and to 23.0 and 22.8 nm after sixteen. Without that barrier they are still 29.8 and 16.0 nm after sixteen layers. Yet the barrier does not stop downward traffic: on a terrace of mean width, about a third of the atoms still cross it. Why does so partial an obstacle make the terraces equal?

A first answer is that each step then advances mainly by capturing atoms from the lower terrace ahead of it. This points the right way, but "mainly" is not the operative word. What matters is how the captures change when a terrace becomes wider.

**The model**

The staircase descends toward +x. Step n has terrace n, of width lₙ, ahead of it on the lower side, and terrace n−1 behind it on the upper side. Growth moves every step toward +x. The steps are straight, all atoms that land reach a step, and no islands form. F is the deposition rate in layers per unit time. Temperature enters as the energy kT, so the algebra reads the same in atomic units.

Divide a terrace of width l = Na into N sites (N ≥ 2) with centres x_j = (j − 1/2)a, where a is the lattice cell. An adatom hops with rate h to either side. Hops parallel to the steps do not change x and can be ignored. At x = 0 the adatom joins the step whose lower terrace this is, with rate s₊h. At x = l it hops down and joins the next step, with rate s₋h. An Ehrlich-Schwoebel barrier E_ES hinders the downward hop alone:

s₊ = 1,  s₋ = exp(−E_ES/kT).

Steps also emit adatoms. If all steps have the same equilibrium adatom density and adatoms do not desorb, that uniform density carries no net current. The diffusion equations are linear, so the deposited atoms can be treated separately, as if they stuck on arrival.

**Where an adatom ends**

Let P_j be the probability that an adatom at site j ends at x = 0. Inside the terrace the next hop goes left or right with equal chance, so P_j = (P_{j−1} + P_{j+1})/2. The solution is a straight line, P_j = α − βx_j.

At site 1 the average change of the probability in the next hop must vanish:

s₊(1 − P₁) + (P₂ − P₁) = 0.

Here P₂ − P₁ = −βa and P₁ = α − βa/2. Hence

1 − α + βa/2 = βa/s₊,  or  α = 1 − βd₊,  d₊ = a(1/s₊ − 1/2).

At site N the exit over the edge has probability zero of ending at x = 0, so

s₋(0 − P_N) + (P_{N−1} − P_N) = 0.

Now P_{N−1} − P_N = βa and P_N = α − β(l − a/2). Hence

α − βl + βa/2 = βa/s₋,  or  α = β(l + d₋),  d₋ = a(1/s₋ − 1/2).

Equating the two expressions for α gives β = 1/(l + d₊ + d₋), and therefore

P(x) = (l + d₋ − x)/(l + d₊ + d₋).

The attachment lengths d₊ and d₋ say how much extra terrace each edge is worth as an obstacle. Atoms land uniformly, and the mean of x_j is l/2. The share that goes to the step with this terrace ahead of it is thus

p₊(l) = (l/2 + d₋)/(l + d₊ + d₋),  p₋ = 1 − p₊.  (1)

It exceeds one half when d₋ > d₊, which is what the barrier brings about.

**From captures to terrace widths**

In one row of sites perpendicular to the steps, Fl/a atoms land on a terrace per unit time, and each atom captured moves the step by a. A step that took all of them would advance at speed Fl. Step n receives the share p₊ of the terrace ahead and the share p₋ of the terrace behind:

vₙ = F[A(lₙ) + B(lₙ₋₁)],  A(l) = l p₊(l),  B(l) = l p₋(l).

Define the difference g = A − B. Since A + B = l, we have A = (l + g)/2 and B = (l − g)/2. From (1),

g(l) = l(2p₊ − 1) = l(d₋ − d₊)/(l + d₊ + d₋).

Terrace n lies between steps n and n+1, so

dlₙ/dt = vₙ₊₁ − vₙ = F[A(lₙ₊₁) + B(lₙ) − A(lₙ) − B(lₙ₋₁)].

Insert A and B, and write gₙ for g(lₙ). The middle pair gives −gₙ, and the outer terms give (lₙ₊₁ + gₙ₊₁)/2 − (lₙ₋₁ − gₙ₋₁)/2. Altogether

dlₙ/dt = (F/2)(lₙ₊₁ − lₙ₋₁) + (F/2)(gₙ₊₁ − 2gₙ + gₙ₋₁).  (2)

By itself, the first bracket hands a slowly varying pattern of widths to lower step numbers, by one terrace per layer. Since the steps themselves advance by one mean width per layer, such a pattern stays in place on the surface while the steps run through it. It spreads a sharp pattern over many terraces, but on a periodic staircase it leaves the sum of the squared deviations from the mean width unchanged. The second bracket has the form of a diffusion equation on the staircase, with the step number as position. It smooths the widths if g increases with l.

The slope of g follows from the quotient rule. At the mean width L,

G = g′(L) = (d₋ − d₊)(d₊ + d₋)/(L + d₊ + d₋)² = (d₋² − d₊²)/(L + d₊ + d₋)².  (3)

For a small disturbance, set lₙ = L + ε exp(iqn + ωt). In (2), lₙ₊₁ − lₙ₋₁ gives the factor 2i sin q, and the second difference gives G(2 cos q − 2). Hence

ω = F[−G(1 − cos q) + i sin q].  (4)

With a barrier G > 0, and every disturbance except the uniform one (q = 0) decays. With equal attachment lengths G = 0, and each wave keeps its amplitude. If capture from above were the easier one, G would be negative and small differences of width would grow, which is the onset of step bunching.

**Large differences of width**

Equalization is not restricted to small disturbances. Take a periodic staircase, multiply (2) by lₙ and sum over n. The first bracket contributes nothing, because Σlₙlₙ₊₁ and Σlₙlₙ₋₁ are the same sum with shifted labels. In the second, write

Σlₙ(gₙ₊₁ − 2gₙ + gₙ₋₁) = Σlₙ(gₙ₊₁ − gₙ) − Σlₙ(gₙ − gₙ₋₁)

and shift n by one in the last sum. The result is

d/dt Σlₙ²/2 = −(F/2) Σ(lₙ₊₁ − lₙ)(gₙ₊₁ − gₙ).

With a barrier g rises with l, so each product is positive or zero. The mean width is fixed, and the spread of widths falls until all are equal.

This holds as long as no two steps meet, and the model does not forbid a meeting. Consider a nearly closed terrace with a terrace of width 3L behind it and one of width 0.2L ahead. The rear step has little to capture in front, but it still receives what comes over the barrier from the huge terrace behind. The front step has only a small supply, because the terraces on both its sides are narrow. Whether the gap closes depends on A(0.2L) − B(3L), which for the example below is −25 nm per layer. These two steps collide, and what follows lies outside the model. Even a terrace of the mean width L between these two neighbours closes within about one layer.

**The numbers**

The parameters are in the rough regime of BaTiO₃ layer growth at 1000 K, where the crystal is cubic and one cell height, 0.40 nm, can serve both as step height and as lateral cell. The miscut of 1° and the rate of 0.02 layers/s are chosen. So is the barrier E_ES = 0.3 eV, which is not a computed or measured property of BaTiO₃. One effective growth unit stands for all the species.

The mean terrace width is L = 0.40 nm/tan 1° = 22.9 nm. With kT = 0.0862 eV, the attachment lengths are d₊ = a/2 = 0.20 nm and d₋ = a[exp(0.3/0.0862) − 1/2] = 12.8 nm. Equations (1) and (3) give

p₊ = (11.46 + 12.80)/(22.92 + 0.20 + 12.80) = 0.675,

G = (12.80² − 0.20²)/(35.92)² = 0.127.

Now return to the alternating staircase, with widths 1.3L and 0.7L. Per deposited layer, the step with the wide terrace ahead receives 19.3 nm of advance from ahead and 4.5 nm from behind, 23.8 nm in all. The step with the narrow terrace ahead receives 11.5 nm from ahead and 10.5 nm from behind, 22.0 nm in all. The first step is faster by 1.8 nm per layer and eats into its wide terrace.

The second step draws barely more from ahead than from behind, yet the equalization works. Without the barrier each terrace would be split in half. Both steps would then receive half of 29.8 nm plus half of 16.0 nm, which is 22.9 nm, and neither would gain on the other. The barrier gives more of the wide terrace's surplus to the step that is able to narrow that terrace.

The share taken from ahead even falls as the terrace widens, from 11.5/16.0 = 72% on the narrow terrace to 19.3/29.8 = 65% on the wide one. The amount captured still rises, and it rises faster than the amount lost over the barrier. That difference in response is G.

For alternating widths q = π, and (4) gives the decay rate 2FG. The difference falls by a factor e in 1/(2 × 0.127) = 3.9 layers, which is 1.6 nm of film (16 Å) and takes about 200 s. The widths quoted at the start came from integrating (2) with a fourth-order Runge-Kutta method in steps of 0.05 layer.

Long waves are slower. For a disturbance that repeats every 20 steps, 1 − cos(2π/20) = 0.049, and the decay takes 161 layers, or 64 nm of film (640 Å). Neighbours become equal long before distant parts of the staircase do.

**How much majority is needed?**

Call the excess share e = 2p₊ − 1 = (d₋ − d₊)/(L + d₊ + d₋). Comparison with (3) gives

G = e(d₊ + d₋)/(L + d₊ + d₋).

When d₊ is negligible this becomes G ≈ e². In the example e² = 0.123, against G = 0.127. Any excess equalizes in this model, but a small one does so slowly. With the other parameters fixed, a barrier of 0.1 eV gives a share of 52% and G = 0.002, while 0.5 eV gives 92% and G = 0.72.

Two limits frame these values. If the barrier is impassable, d₋ → ∞, then p₊ → 1 and G → 1: each step lives on its own lower terrace, and its speed is Flₙ. If terraces are much wider than both attachment lengths, G ≈ (d₋² − d₊²)/L². An adatom that lands far from both edges is then hindered mostly by the terrace itself, so the barrier hardly changes the shares. The damping is weak, but its size still depends strongly on the barrier through d₋².

A majority from ahead can also fail to equalize. Let adatoms desorb after a mean time τ, and let the terraces be much wider than the diffusion length λ = √(Dτ), with D = ha². Near the edge at x = 0 the coverage c obeys

Dc″ + F − c/τ = 0,  c(0) = d₊c′(0).

The second condition says that the capture current is Dc(0)/d₊. Far from the edge c tends to Fτ, so c = Fτ(1 − K exp(−x/λ)). The edge condition gives 1 − K = Kd₊/λ, or K = λ/(λ + d₊). The current into the step is Dc′(0) = DFτK/λ, and with Dτ = λ² this equals

Fλ²/(λ + d₊).

The other edge captures Fλ²/(λ + d₋) by the same argument. Each step now collects from strips whose size does not depend on the terrace width, up to terms that vanish as exp(−l/λ). For d₊ = 0.1λ and d₋ = 3λ the captures are 0.909Fλ and 0.250Fλ, so 78% of the supply comes from ahead. But a step facing a wider terrace does not learn of it, and G tends to zero. For l = 10λ and the same attachment lengths without desorption, (3) would give G = 0.052. The cause of equalization is therefore a capture from ahead that grows with width faster than the capture from behind.

**The same bias makes steps wavy**

An atom lands on average at l/2. It ends at x = 0 with probability p₊ and at x = l with probability p₋. Its mean displacement uphill is therefore

l/2 − p₋l = l(p₊ − 1/2) = g/2.

Deposition thus drives an uphill current of size j = Fg/2. Describe the surface on a scale much larger than L by its height H in layers, with ∂H/∂t = F − ∇·j and downhill slope m = 1/L. Let all steps bend together, with a small height ripple η(y) along the step direction. The uphill direction turns by (∂η/∂y)/m, so the current acquires the sideways component (j/m)∂η/∂y. Then

∂η/∂t = −(j/m)∂²η/∂y²,

and a ripple of wave number k grows at the rate

(j/m)k² = FL²(p₊ − 1/2)k² = FeL²k²/2.

For a wave of terrace widths, (4) at small q = kL gives the decay rate FGL²k²/2. Since G < e when a barrier is present, at equal long wavelength the bending grows faster than the widths equalize. The line stiffness of the steps, left out here, opposes bending and decides which wavelengths survive.

In the example a bend of wavelength 500 nm has k = 0.0126 nm⁻¹ and, without stiffness, grows by 0.0145 per layer, a factor of 2.72 in 69 layers. The 20-step width wave, with a similar wavelength of 458 nm, needs 161 layers to decay. Where the stiffness is too weak to stop such a bend, the barrier makes neighbouring terraces equal within a few layers and, in a thicker film, still leaves the steps wavy.

**What else the straight-step model leaves out**

Arrival is random. Suppose that a step moves rigidly over a segment of W sites, so that each captured atom advances it by a/W. Atoms reach it at the rate FLW/a, and its position gains variance at the rate (a/W)²FLW/a = FaL/W. A width is the difference of two neighbouring step positions, which multiplies the noise in mode q by |exp(iq) − 1|² = 2(1 − cos q). The damping removes variance at the rate 2FG(1 − cos q). In the steady state the angular factors cancel, and the variance of the width in a long train is aL/(GW). For a 100 nm segment W = 250, and the rms scatter is 0.54 nm, about 2% of L. This is the scatter from random arrival alone. Emitted adatoms also pass between the steps at random, and this exchange adds to the scatter even at a very low equilibrium density. With the hop rate assumed in the next paragraph, 3 × 10⁻⁹ emitted adatoms per site would about double the variance. At 10⁻⁶ per site the linear estimate for the same segment is about 10 nm, nearly half of L, so neighbouring steps would repeatedly come into contact, which the model does not describe.

For the remaining effects a diffusion barrier of 0.6 eV and an attempt rate of 10¹³ s⁻¹ are assumed, which give h = 9.5 × 10⁹ s⁻¹. The steps hardly move while an adatom diffuses: FL²/D = 7 × 10⁻⁹. Solving the steady diffusion equation numerically on 200 cells gives a mean coverage of 1.2 × 10⁻⁹ from deposition. An adatom makes 4h hops per unit time on the square lattice, each reaching at most three new neighbour sites, so deposited adatoms meet one another at a rate of at most about 12hc² per site. That is about 0.03 encounters per L × L patch per layer. This bound varies as 1/h and rises steeply with the terrace width: it reaches about 1 for a diffusion barrier of 0.9 eV, or for a miscut of 0.5°. For the values assumed here, step flow is a fair assumption if adatoms emitted by the steps are rarer still. If they are not, they add encounters, and island formation depends on how long the pairs last. With the same attempt rate, desorption takes less than 1% of the deposited atoms if its barrier exceeds 1.55 eV. Evaporation of emitted adatoms comes on top of this and reduces the net supply. At a barrier of 1.55 eV it amounts to 2% of the deposition for 3 × 10⁻⁹ emitted adatoms per site and equals the deposition near 1.3 × 10⁻⁷. Beyond that the steps retreat, G changes sign, and the same step barrier favours bunching.

**Beside real BaTiO₃ growth**

The temperature and the cell size are rough values for this material. Miscuts smaller than 1° mean wider terraces, weaker damping and more island formation. At 0.1°, with all else fixed, G = 0.003, alternating widths need about 180 layers to decay, and the bound on encounters rises to about 10⁴ per patch per layer, so it no longer supports step flow. Real growth involves Ba, Ti and O with separate mobilities, and pulsed deposition raises the momentary flux far above its average. The damping depends strongly on the effective step barrier. With all else fixed, 0.2 eV gives G = 0.021 and 0.4 eV gives G = 0.41, so the decay of alternating widths takes 24 layers or 1.2 layers instead of 3.9. The model thus shows how a step barrier can equalize terraces. A film thickness predicted for a real process is no better than the barrier put into it, and forces between the steps, left out here, can change it as well.
